**Barrier lowering by a depleted donor layer and image force**

For negligible bulk field, the program tests \(\Delta\Phi=[\sqrt{4\pi\sigma}/\kappa](1-3y/4)/\sqrt{1-y}\), with \(y^2(1-y)=1/(16\pi\sigma a^2)\), in atomic units. Here \(\sigma\) is the donor dose, \(a\) the layer thickness, \(\kappa\) the dielectric constant and \(y\) the barrier-top position divided by \(a\); a bulk field enters through an effective thickness. The program asserts the image energy from the induced surface charge and the band profile from direct integration over donor charge. It compares the closed formula with a global search of the barrier, and asserts the thickness at which the highest point enters the layer, the large-thickness expansion and the thin-layer step formula. Solutions of Poisson's equation with Boltzmann electrons agree with the depleted formulas within one percent for 40 and 60 Å layers, and show field saturation in a 120 Å layer. For the 40 Å example the output gives a lowering of 0.132 eV, compared with 0.022 eV without the surface layer. At the same dose an 8 Å layer gives only 0.081 eV, because its barrier top lies behind the layer.

## Verification by program

```python
"""
Barrier lowering by a depleted donor layer plus image force.
Result under test, for negligible bulk field:
  lowering = sqrt(4 pi dose)/kappa * (1 - 3y/4)/sqrt(1-y),
  y = top position / thickness, y^2 (1-y) = 1/(16 pi dose thickness^2).
A bulk field is included by an effective thickness b, with dose n1*b.
The top must lie in the layer and the layer must be depleted.
Symbols: kappa dielectric constant, phi barrier without image force,
xi bulk band edge above Fermi level, psi = phi-xi, n1 and n2 donor
densities in layer and bulk, a layer thickness, W depletion edge.
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] / const.angstrom
pi = np.pi
kappa = 12.0
phi, xi = 0.7 / EV, 0.2 / EV
psi = phi - xi
temperature = 300.0
kT = const.k * temperature / const.e / EV
dose = 0.001 * ANG**2
n2 = 1e-8 * ANG**3
a_main = 40.0 / ANG


def depletion_edge(a, n1):
    return np.sqrt(a*a + (kappa*psi/(2*pi) - n1*a*a)/n2)


def band_drop(x, a, n1, nb, W):
    """Electrostatic fall of the band edge from the metal to x."""
    inside = np.minimum(x, a)
    layer = n1 * (a*inside - inside**2/2)
    bulk = np.where(x < a, x*(W-a), (x*x-a*a)/2 + x*(W-x))
    return 4*pi/kappa * (layer + nb*bulk)


def scan_top(a, n1, nb, W, xmax):
    """Global barrier top found by a search, without the cubic."""
    x = np.geomspace(0.05, xmax, 300001)
    # For nb=0 the unused bulk term is evaluated with zero density.
    loss = band_drop(x, a, n1, nb, W) + 1/(4*kappa*x)
    i = np.argmin(loss)
    return x[i], loss[i]


def closed_top(n1, b):
    beta = 1/(16*pi*n1*b**3)
    angle = np.arccos(1 - 13.5*beta)/3
    y = 1/3 + 2/3*np.cos(2*pi/3 - angle)
    low = np.sqrt(4*pi*n1*b)/kappa*(1-0.75*y)/np.sqrt(1-y)
    return y*b, low


def effective_thickness(a, n1):
    return a + n2*(depletion_edge(a, n1)-a)/n1


# Image force from the induced charge on a grounded plane.
def induced_charge(r, x):
    return -x/(2*pi*(r*r+x*x)**1.5)


def image_force(x):
    # Scaling r=x*t keeps the quadrature well resolved at every x.
    f = lambda t: (-induced_charge(x*t, x) * x
                   / (kappa*(x*x*t*t+x*x)**1.5) * 2*pi*x*t*x)
    return quad(f, 0, np.inf, epsabs=1e-13, epsrel=1e-10)[0]


x_test = 5.0
plane = quad(lambda r: 2*pi*induced_charge(r, x_test), 0, np.inf)[0]
assert abs(plane + 1/x_test) < 1e-8
# Substitution x=x_test/t maps the work integral to a finite interval.
work = quad(lambda t: image_force(x_test/t)*x_test/t**2,
            0.001, 1, epsabs=1e-10)[0]
# The omitted far tail is at most one part in a thousand.
assert abs(work*4*kappa*x_test - 1) < 0.002

# Poisson profile from explicit integration over donor charge.
n1_main = dose/a_main
W_main = depletion_edge(a_main, n1_main)
for x in (0.2*a_main, 0.8*a_main, 3*a_main, 0.6*W_main, W_main):
    cuts = sorted({0.0, a_main, min(x, W_main), W_main})
    total = 0.0
    for left, right in zip(cuts[:-1], cuts[1:]):
        density = n1_main if (left+right)/2 < a_main else n2
        total += quad(lambda s: density*min(x, s), left, right)[0]
    direct = 4*pi/kappa*total
    formula = float(band_drop(x, a_main, n1_main, n2, W_main))
    assert abs(direct/formula-1) < 1e-9
assert abs(float(band_drop(W_main, a_main, n1_main, n2, W_main))
           / psi - 1) < 1e-9

# Closed lowering against a global search of the entire barrier.
for a_ang in (20, 40, 60):
    a = a_ang/ANG
    n1 = dose/a
    W = depletion_edge(a, n1)
    xs, ls = scan_top(a, n1, n2, W, W)
    xc, lc = closed_top(n1, effective_thickness(a, n1))
    assert xs < a and abs(xs/xc-1) < 1e-3
    assert abs(ls/lc-1) < 1e-6

# Isolated layer: expansion and sharp change of the highest point.
x0 = 1/np.sqrt(16*pi*dose)
leading = np.sqrt(4*pi*dose)/kappa
for ratio in (0.1, 0.05):
    a = x0/ratio
    _, low = scan_top(a, dose/a, 0.0, a, 1e9)
    assert abs(low/leading - (1-ratio/4)) < ratio**2/4
    assert abs((leading-low)*8*kappa*a-1) < ratio
a_cross = np.sqrt(27/(32*pi*dose))
a_local = np.sqrt(27/(64*pi*dose))
x_low, _ = scan_top(0.98*a_cross, dose/(0.98*a_cross), 0, a_cross, 1e9)
x_high, _ = scan_top(1.02*a_cross, dose/(1.02*a_cross), 0, a_cross, 1e9)
assert x_low > 1e8
assert abs(x_high/(1.02*a_cross)-1/3) < 0.02
_, low_cross = scan_top(a_cross, dose/a_cross, 0, a_cross, 1e9)
assert abs(low_cross/leading-np.sqrt(27/32)) < 1e-5
for factor, expected in ((0.98, False), (1.02, True)):
    a = factor*a_local
    x = np.linspace(0.01*a, 0.999*a, 20001)
    slope = -4*pi*dose/kappa*(1-x/a) + 1/(4*kappa*x*x)
    assert bool(np.any(slope < 0)) == expected

# A very thin layer acts as an electrostatic step.
a_thin = 8/ANG
n1_thin = dose/a_thin
W_thin = depletion_edge(a_thin, n1_thin)
field_thin = 4*pi*n2*(W_thin-a_thin)/kappa
x_thin, low_thin = scan_top(a_thin, n1_thin, n2, W_thin, W_thin)
step = 2*pi*dose*a_thin/kappa
step_formula = step + np.sqrt(field_thin/kappa)
assert x_thin > a_thin and abs(low_thin/step_formula-1) < 0.01


# Poisson equation with mobile Boltzmann electrons.
def electron_solution(a, n1):
    def bulk_field(u):
        g = u + kT*np.expm1(-u/kT)
        return np.sign(u)*np.sqrt(max(0, 8*pi*n2/kappa*g))

    def rhs(t, v):
        electrons = n2*np.exp(min(-v[0]/kT, 60))
        return [v[1], 4*pi/kappa*(n1-electrons)]

    def floor(t, v):
        return v[0] + 0.5/EV
    floor.terminal = True

    def shoot(u):
        return solve_ivp(rhs, (0, a), [u, bulk_field(u)],
                         rtol=1e-9, atol=1e-12, events=floor,
                         dense_output=True)

    def mismatch(u):
        s = shoot(u)
        return -psi if s.status == 1 else s.y[0, -1]-psi

    u = brentq(mismatch, -0.3/EV, psi, xtol=1e-16)
    s = shoot(u)
    assert s.status == 0 and abs(s.y[0, -1]-psi) < 1e-5
    x = np.linspace(0.02*a, a, 40001)
    low = psi - np.max(s.sol(a-x)[0]-1/(4*kappa*x))
    return s.y[1, -1], low


# One percent allows for the thermal tail of the depletion edge.
for a_ang in (40, 60):
    a = a_ang/ANG
    n1 = dose/a
    field, low = electron_solution(a, n1)
    b = effective_thickness(a, n1)
    assert abs(field/(4*pi*n1*b/kappa)-1) < 0.01
    assert abs(low/closed_top(n1, b)[1]-1) < 0.01
    if a_ang == 40:
        field_num, low_num = field, low

a_thick = 120/ANG
field_sat, low_sat = electron_solution(a_thick, n1_main)
layer_edge = xi-kT*np.log(n1_main/n2)
field_limit = np.sqrt(8*pi*n1_main/kappa*(phi-layer_edge-kT))
field_false = 4*pi*n1_main*a_thick/kappa
assert abs(field_sat/field_limit-1) < 0.01
assert field_sat < 0.7*field_false

# Main example and ordinary contact without a surface layer.
b_main = effective_thickness(a_main, n1_main)
x_main, low_main = closed_top(n1_main, b_main)
F_surface = 4*pi*n1_main*b_main/kappa
F_bulk = 4*pi*n2*(W_main-a_main)/kappa
W_plain = np.sqrt(kappa*psi/(2*pi*n2))
x = np.geomspace(0.05, W_plain, 300001)
plain_loss = 4*pi*n2/kappa*(W_plain*x-x*x/2)+1/(4*kappa*x)
low_plain = np.min(plain_loss)
a_upper = kappa*psi/(2*pi*dose)
left, right = 8/ANG, 20/ANG
for _ in range(25):
    a = (left+right)/2
    n1 = dose/a
    W = depletion_edge(a, n1)
    if scan_top(a, n1, n2, W, W)[0] < a:
        right = a
    else:
        left = a
a_cross_bulk = (left+right)/2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("dielectric constant", kappa, fmt=".1f")
show("barrier before image force", phi*EV, "eV")
show("bulk band edge above Fermi level", xi*EV, "eV")
show("band bending", psi*EV, "eV")
show("temperature", temperature, "K", ".1f")
show("thermal energy", kT*EV, "eV", ".5f")
show("layer dose", dose/ANG**2, "angstrom^-2", ".3e")
show("layer thickness", a_main*ANG, "angstrom", ".2f")
show("layer donor density", n1_main/ANG**3, "angstrom^-3", ".3e")
show("bulk donor density", n2/ANG**3, "angstrom^-3", ".3e")
show("depletion edge", W_main*ANG, "angstrom", ".1f")
show("effective thickness b", b_main*ANG, "angstrom", ".3f")
show("band drop from layer dose", 2*pi*dose*a_main/kappa*EV, "eV")
show("surface field", F_surface*EV/ANG, "eV/angstrom", ".6f")
show("bulk field at layer edge", F_bulk*EV/ANG, "eV/angstrom", ".6f")
show("leading top position x0", x0*ANG, "angstrom", ".3f")
show("actual top position", x_main*ANG, "angstrom", ".3f")
show("top position divided by b", x_main/b_main)
show("Shannon leading lowering, dose only", leading*EV, "eV", ".5f")
show("leading lowering with bulk field",
     np.sqrt(F_surface/kappa)*EV, "eV", ".5f")
show("first-order thickness correction, dose only",
     -EV/(8*kappa*a_main), "eV", ".5f")
show("closed-form lowering", low_main*EV, "eV", ".5f")
show("closed-form lowering in hartree", low_main, "hartree", ".6f")
show("lowering with mobile electrons", low_num*EV, "eV", ".5f")
show("surface field with mobile electrons",
     field_num*EV/ANG, "eV/angstrom", ".6f")
show("barrier after lowering", (phi-low_main)*EV, "eV", ".5f")
show("lowering without surface layer", low_plain*EV, "eV", ".5f")
show("extra lowering due to layer", (low_main-low_plain)*EV, "eV", ".5f")
show("thermionic factor due to layer",
     np.exp((low_main-low_plain)/kT), fmt=".1f")
show("local-top thickness, no bulk field", a_local*ANG, "angstrom", ".2f")
show("highest-top thickness, no bulk field",
     a_cross*ANG, "angstrom", ".2f")
show("highest-top thickness with bulk field",
     a_cross_bulk*ANG, "angstrom", ".2f")
show("lowering ratio at no-bulk crossing", low_cross/leading)
show("thickness where layer drop equals band bending", a_upper*ANG, "angstrom", ".2f")
show("typical lateral dopant spacing", ANG/np.sqrt(dose), "angstrom", ".2f")
show("x0 divided by dopant spacing", x0*np.sqrt(dose))
print("fixed-dose scan: thickness, top position, lowering")
for a_ang in (8, 12, 20, 40, 60):
    a = a_ang/ANG
    n1 = dose/a
    W = depletion_edge(a, n1)
    xt, lt = scan_top(a, n1, n2, W, W)
    print(f"  {a_ang} angstrom, {xt*ANG:.2f} angstrom, {lt*EV:.5f} eV")
show("8 angstrom layer: step part", step*EV, "eV", ".5f")
show("8 angstrom layer: step plus bulk image",
     step_formula*EV, "eV", ".5f")
show("undepleted test thickness", a_thick*ANG, "angstrom", ".1f")
show("undepleted test dose", n1_main*a_thick/ANG**2,
     "angstrom^-2", ".3e")
show("undepleted test surface field",
     field_sat*EV/ANG, "eV/angstrom", ".6f")
show("field if falsely called depleted",
     field_false*EV/ANG, "eV/angstrom", ".6f")
show("undepleted test lowering", low_sat*EV, "eV", ".5f")
print("every check passed")
```

Running it gives:

```
dielectric constant: 12.0
barrier before image force: 0.7000 eV
bulk band edge above Fermi level: 0.2000 eV
band bending: 0.5000 eV
temperature: 300.0 K
thermal energy: 0.02585 eV
layer dose: 1.000e-03 angstrom^-2
layer thickness: 40.00 angstrom
layer donor density: 2.500e-05 angstrom^-3
bulk donor density: 1.000e-08 angstrom^-3
depletion edge: 1622.7 angstrom
effective thickness b: 40.633 angstrom
band drop from layer dose: 0.3016 eV
surface field: 0.015318 eV/angstrom
bulk field at layer edge: 0.000239 eV/angstrom
leading top position x0: 4.460 angstrom
actual top position: 4.706 angstrom
top position divided by b: 0.1158
Shannon leading lowering, dose only: 0.13452 eV
leading lowering with bulk field: 0.13558 eV
first-order thickness correction, dose only: -0.00375 eV
closed-form lowering: 0.13166 eV
closed-form lowering in hartree: 0.004838 hartree
lowering with mobile electrons: 0.13158 eV
surface field with mobile electrons: 0.015301 eV/angstrom
barrier after lowering: 0.56834 eV
lowering without surface layer: 0.02153 eV
extra lowering due to layer: 0.11013 eV
thermionic factor due to layer: 70.8
local-top thickness, no bulk field: 11.59 angstrom
highest-top thickness, no bulk field: 16.39 angstrom
highest-top thickness with bulk field: 13.55 angstrom
lowering ratio at no-bulk crossing: 0.9186
thickness where layer drop equals band bending: 66.32 angstrom
typical lateral dopant spacing: 31.62 angstrom
x0 divided by dopant spacing: 0.1410
fixed-dose scan: thickness, top position, lowering
  8 angstrom, 28.88 angstrom, 0.08115 eV
  12 angstrom, 29.40 angstrom, 0.11094 eV
  20 angstrom, 5.09 angstrom, 0.12756 eV
  40 angstrom, 4.71 angstrom, 0.13166 eV
  60 angstrom, 4.62 angstrom, 0.13243 eV
8 angstrom layer: step part: 0.06032 eV
8 angstrom layer: step plus bulk image: 0.08119 eV
undepleted test thickness: 120.0 angstrom
undepleted test dose: 3.000e-03 angstrom^-2
undepleted test surface field: 0.022583 eV/angstrom
field if falsely called depleted: 0.045238 eV/angstrom
undepleted test lowering: 0.16203 eV
every check passed
```
